# Optical-phonon scattering between hole subbands in a Ge pMOS inversion layer

**Conventions.** Hole energy $E$ increases away from the valence-band edge, and $f$ is the hole occupation. The coordinate $z$ runs from the oxide interface into the Ge. Subband $i$ has the envelope $\xi_i(z)$ and the isotropic parabolic energy

$$E=E_i+\frac{\hbar^2k^2}{2m_i},$$

with $\mathbf k$ in the plane of the interface and $m_i$ the density-of-states mass.

**Phonon premises.** The optical phonons are bulk modes with one frequency $\omega$, in a crystal of density $\rho$ and volume $V=AL$, with $L$ the length along $z$. They are in equilibrium at temperature $T$, so their occupation is $N=1/[\exp(\hbar\omega/k_BT)-1]$. The coupling is

$$H'=D\sum_{\mathbf q}\sqrt{\frac{\hbar}{2\rho V\omega}}\,(a_{\mathbf q}+a^\dagger_{-\mathbf q})\,e^{i\mathbf q\cdot\mathbf R}.$$

The constant $D$, an energy per length, is the same for all pairs of subbands. Its square includes the Bloch overlap and the sums over phonon branches and over the two members of each degenerate final pair. Each final $\mathbf k'$ is therefore counted once.

## Problem 1. From three-dimensional phonons to a form factor

A hole goes from $(i,\mathbf k)$ to $(j,\mathbf k')$. Sum the squared matrix element over the phonon wavenumber $q_z$.

**Solution.** In-plane momentum conservation fixes the in-plane part of $\mathbf q$, but $q_z$ remains free. The envelope integral is

$$I_{ij}(q_z)=\int \xi_j^*(z)\,\xi_i(z)\,e^{iq_zz}\,dz .$$

For periodic modes in the length $L$, completeness gives $\sum_{q_z}e^{iq_z(z-z')}=L\,\delta(z-z')$. Therefore

$$\sum_{q_z}|I_{ij}|^2=L\,F_{ij},\qquad F_{ij}=\int|\xi_i|^2|\xi_j|^2\,dz .$$

The form factor $F_{ij}$ is an inverse length. With $V=AL$ the summed squared matrix element is

$$\sum_{q_z}|M|^2=\frac{\hbar D^2F_{ij}}{2\rho\omega A}\times\begin{cases}N&\text{absorption}\\N+1&\text{emission.}\end{cases}$$

## Problem 2. The bare scattering rate

Use Fermi's golden rule to find the rate from a state of energy $E$ in subband $i$ into subband $j$, with all final states empty.

**Solution.** The number of states $\mathbf k'$ below energy $E'$ in subband $j$ is the area of a circle divided by the area per state:

$$\frac{A}{(2\pi)^2}\,\pi k'^2=\frac{A\,m_j(E'-E_j)}{2\pi\hbar^2},\qquad E'>E_j .$$

Its derivative is the density of final states, $Am_j/(2\pi\hbar^2)$, which does not depend on energy above the subband edge. Multiplying by $2\pi/\hbar$ and by the result of Problem 1 gives the rate scale

$$w_{ij}=\frac{Z_j\,m_jD^2F_{ij}}{2\rho\omega\hbar^2},$$

where $Z_j$ is the number of equivalent final subbands. With $\theta$ the unit step, the bare rate is

$$\frac{1}{\tau^{(0)}_{ij}}=w_{ij}\left[N\,\theta(E+\hbar\omega-E_j)+(N+1)\,\theta(E-\hbar\omega-E_j)\right].$$

As a function of $E$ this is a staircase: each threshold adds a step, and the rate is flat between thresholds.

## Problem 3. Occupied final states

A weak in-plane field changes the occupation from the Fermi function $f(E)$, with chemical potential $\mu$, to $f(E)+g(\mathbf k)$, where $g$ is odd in $\mathbf k$. Find the relaxation rate of $g$.

**Solution.** Let $S(\mathbf k,\mathbf k')$ be the transition rate, and write $f=f(E)$, $f'=f(E')$. The part of the collision term linear in $g(\mathbf k)$ is

$$-g(\mathbf k)\sum_{\mathbf k'}\left[S(\mathbf k,\mathbf k')(1-f')+S(\mathbf k',\mathbf k)f'\right].$$

The part linear in $g(\mathbf k')$ vanishes, because $S$ depends on energies alone and $g$ is odd. The bracket is thus the momentum relaxation rate.

For absorption, $E'=E+\hbar\omega$, the forward rate is proportional to $N$ and the reverse rate to $N+1$. Detailed balance reads $N f(1-f')=(N+1)f'(1-f)$. Inserting it gives

$$N(1-f')+(N+1)f'=N\,\frac{1-f'}{1-f}.$$

Emission follows in the same way with $N$ and $N+1$ exchanged. With $P_\pm=[1-f(E\pm\hbar\omega)]/[1-f(E)]$, the full rate is

$$\boxed{\frac1{\tau_{ij}}=w_{ij}\left[N P_+\,\theta(E+\hbar\omega-E_j)+(N+1)P_-\,\theta(E-\hbar\omega-E_j)\right]}$$

The left side of the balance calculation also supplies a shorter form of the two weights:

$$NP_+=N+f(E+\hbar\omega),\qquad (N+1)P_-=N+1-f(E-\hbar\omega).$$

The steps stay at the same energies, but the stretches between them are now tilted. They become flat in the dilute limit $f\to0$.

## Problem 4. Form factors and splitting in the inversion layer

Holes are held against an impenetrable oxide by a uniform field $\mathcal E$, with potential energy $e\mathcal Ez$. Two ladders have confinement masses $m_{z,h}>m_{z,l}$. Describe the lowest subband of each, $h$ and $l$, by the trial envelope

$$\xi(z)=\sqrt{b^3/2}\;z\,e^{-bz/2}.$$

Find $b$, the splitting $\Delta=E_l-E_h$ and the form factors.

**Solution.** The envelope is normalised. Its mean kinetic energy is $\hbar^2b^2/(8m_z)$ and its mean position is $3/b$, so the energy is

$$\mathcal U(b)=\frac{\hbar^2b^2}{8m_z}+\frac{3e\mathcal E}{b}.$$

Setting $d\mathcal U/db=0$ gives

$$b^3=\frac{12m_ze\mathcal E}{\hbar^2},\qquad \mathcal U_{\min}=\frac{3\hbar^2b^2}{8m_z}.$$

Since $b^2/m_z\propto m_z^{-1/3}\mathcal E^{2/3}$, the lighter confinement mass has the higher energy, and

$$\Delta=\frac{3\hbar^2}{8}\left(\frac{b_l^2}{m_{z,l}}-\frac{b_h^2}{m_{z,h}}\right)\propto\mathcal E^{2/3}.$$

The form factors follow from $\int_0^\infty z^4e^{-az}dz=24/a^5$ with $a=b_h+b_l$:

$$F_{hl}=\frac{6\,b_h^3b_l^3}{(b_h+b_l)^5},\qquad F_{hh}=\frac{3b_h}{16}.$$

The second is the first with $b_l$ replaced by $b_h$.

## Problem 5. When is upward scattering frozen out?

Put $E_h=0$ and take $\Delta>2\hbar\omega$. Find the thresholds for a hole in subband $h$, and the share of holes in $h$ that can reach $l$ by absorbing a phonon.

**Solution.** The steps occur at these energies, in ascending order:

1. $E=0$: absorption within $h$.
2. $E=\hbar\omega$: emission within $h$.
3. $E=\Delta-\hbar\omega$: absorption into $l$.
4. $E=\Delta+\hbar\omega$: emission into $l$.

The density of states in $h$ is constant, so the share above the third threshold is a ratio of two integrals of the Fermi function:

$$\phi=\frac{\ln\{1+\exp[(\mu-\Delta+\hbar\omega)/k_BT]\}}{\ln[1+\exp(\mu/k_BT)]}.$$

In the dilute limit, $\phi\to\exp[-(\Delta-\hbar\omega)/k_BT]$. Upward scattering then freezes out when the splitting exceeds $\hbar\omega$ by a few $k_BT$.

For $\mu>0$ a bound on the share gives a sufficient criterion. Set $\Delta=\hbar\omega+\mu+s\,k_BT$. Because $\ln(1+y)<y$ for $y>0$, and the denominator exceeds $\ln2$, the share obeys $\phi<e^{-s}/\ln2$. A splitting that exceeds $\hbar\omega+\mu$ by a few $k_BT$ is therefore sufficient for freeze-out.

The reverse path does not freeze out. A hole in $l$ has $E\ge\Delta>\hbar\omega$, so both processes into $h$ are open:

$$\frac1{\tau_{lh}}=w_{lh}\left[2N+1+f(E+\hbar\omega)-f(E-\hbar\omega)\right].$$

## Problem 6. Application to a Ge pMOS inversion layer

Evaluate the rates at 300 K and a field of 4 × 10⁵ V/cm. Then find the field that satisfies the freeze-out criterion with $s=3$ at fixed $\mu$.

**Data.** The compiled TO frequency of Ge is 300.9 cm⁻¹ at the same temperature (Ioffe Institute). The model assigns it to all optical modes. The other parameters are assumed:

| Assumed parameter | Value |
|---|---|
| density $\rho$ | 5300 kg/m³ |
| coupling $D$ | 6 × 10⁸ eV/cm |
| confinement masses $m_{z,h}$, $m_{z,l}$ | 0.2, 0.05 electron masses |
| in-plane masses $m_h$, $m_l$ | 0.06, 0.1 electron masses |
| chemical potential $\mu$ above $E_h$ | 30 meV |

Both subbands lie at the zone centre and are single, so $Z_h=Z_l=1$.

**Solution.** The phonon energy is $\hbar\omega=$ 37.3 meV, and its occupation is $N=$ 0.309. Problem 4 gives $b_h=$ 1.08 nm⁻¹ and $b_l=$ 0.680 nm⁻¹. The splitting is $\Delta=$ 97.9 meV, which exceeds $2\hbar\omega$, so the order of steps in Problem 5 applies.

The form factors are $F_{hh}=$ 0.203 nm⁻¹ and $F_{hl}=$ 0.141 nm⁻¹. They give the rate scales $w_{hh}=$ 0.153 ps⁻¹ and $w_{hl}=$ 0.177 ps⁻¹.

The thresholds above zero lie at 37.3, 60.6 and 135 meV. One energy from each stretch of the staircase gives the following total rates out of a state in $h$:

| $E$ (meV) | Open processes | Bare rate (ps⁻¹) | With $P_\pm$ (ps⁻¹) |
|---|---|---|---|
| 20 | absorption in $h$ | 0.0473 | 0.0868 |
| 50 | both in $h$ | 0.248 | 0.162 |
| 90 | both in $h$, absorption into $l$ | 0.303 | 0.265 |
| 150 | both in $h$, both into $l$ | 0.535 | 0.523 |

In the first row the occupation raises the relaxation rate, because $NP_+=N+f(E+\hbar\omega)>N$. In the second row it lowers the rate, because $f(E+\hbar\omega)<f(E-\hbar\omega)$.

At this field the share of holes in $h$ that can absorb a phonon into $l$ is $\phi=$ 0.186. The criterion with $s=3$ requires a splitting of

$$\Delta_3=\hbar\omega+\mu+3k_BT,$$

which is 145 meV. The splitting found above is smaller, so the criterion is not met at this field. Since $\Delta\propto\mathcal E^{2/3}$, the required field is

$$\mathcal E_3=\mathcal E\left(\frac{\Delta_3}{\Delta}\right)^{3/2},$$

or 7.20 × 10⁵ V/cm. There the share has dropped to 0.0339.

For a hole at the bottom of $l$, the downward rate at the original field is 0.149 ps⁻¹. Raising the field to $\mathcal E_3$ at fixed $\mu$ reduces the share of holes in $h$ with an open upward path from 0.186 to 0.0339, while both downward processes remain open. These values belong to the model with the assumed parameters listed above.